**Logarithmic energy of a charged ribbon and linear energy of a charged sheet**

For a ribbon of charge λ per length in a transverse cell Ly × Lz with a uniform neutralising background, the energy per length is λ²[ln(Ly/s) + C(Lz/Ly)] in large cells of fixed shape. Here s is the geometric mean distance between two points of the charge profile, and C depends on the cell shape alone. The program asserts that direct Fourier sums agree with this law and its leading width correction for several cell shapes, and that the slab energy follows its own linear formula. It also asserts that growing only one cell width gives linear growth, that a real-space Poisson solution with a dielectric ribbon keeps the logarithmic coefficient to within 5%, and that localising the charges adds a part that becomes independent of the cell width. In the example, with one hole per 32 Å, doubling a square cell from 160 to 320 Å raises the ribbon energy by 0.310 eV per hole and the energy of a sheet with the same areal charge by 1.885 eV per hole. The material parameters are rough values in the regime of a narrow MoS2 ribbon, and the model is classical electrostatics, not a first-principles calculation.

## Program and output

```python
"""
Result under test: a ribbon of charge lam per length, repeated in a transverse
cell Ly x Lz with a uniform neutralising background, has energy per length
    lam^2 [ ln(Ly/s) + C(Lz/Ly) ]  for large cells of fixed shape,
whereas a sheet of charge sigma per area has energy per area pi sigma^2 L / 6.
s is the geometric mean distance between two points of the ribbon profile.
C depends only on cell shape. Gaussian electrostatic units are used inside:
energies per length are in units lam^2, energies per area in sigma^2 * length.
Lengths are in angstrom; coulomb converts e^2/angstrom to eV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi
coulomb = constants.e / (4 * pi * constants.epsilon_0) * 1e10


def shape_constant(t):
    m = np.arange(1, 31)
    return (pi * t / 6 - np.log(2 * pi)
            + 2 * np.sum(1 / (m * np.expm1(2 * pi * m * t))))


def reciprocal_grid(Ly, Lz, nmax):
    """Nonnegative indices, multiplicities and squared wavevectors."""
    n = np.arange(nmax + 1)
    mult = np.where(n == 0, 1.0, 2.0)
    g2 = (2 * pi * n[:, None] / Ly)**2 + (2 * pi * n[None, :] / Lz)**2
    g2[0, 0] = np.inf
    return n, mult, g2


def gaussian_potential(Ly, Lz, variance, corner=False):
    """Periodic potential averaged over a Gaussian separation, by Fourier sum.
    variance is that of the separation along each transverse axis."""
    n, mult, g2 = reciprocal_grid(Ly, Lz, 250)
    damping = (np.exp(-(2 * pi * n[:, None] / Ly)**2 * variance / 2)
               * np.exp(-(2 * pi * n[None, :] / Lz)**2 * variance / 2))
    phase = (-1.0)**(n[:, None] + n[None, :]) if corner else 1.0
    return 4 * pi / (Ly * Lz) * np.sum(
        mult[:, None] * mult[None, :] * damping * phase / g2)


def ribbon_energy(Ly, Lz, w, d):
    """Direct Fourier energy of a uniform w x d profile, in lam^2."""
    n, mult, g2 = reciprocal_grid(Ly, Lz, 2000)
    fy = mult * np.sinc(n * w / Ly)**2
    fz = mult * np.sinc(n * d / Lz)**2
    return 2 * pi / (Ly * Lz) * np.sum(fy[:, None] * fz[None, :] / g2)


def sheet_energy(L, d):
    """Direct Fourier energy per area of a uniform slab, in sigma^2."""
    n = np.arange(1, 40001)
    return 4 * pi / L * np.sum(np.sinc(n * d / L)**2 / (2 * pi * n / L)**2)


def mean_distance(w, d):
    """Geometric mean distance in a rectangle, by mapped quadrature."""
    x, q = np.polynomial.legendre.leggauss(120)
    x, q = (x + 1) / 2, q / 2
    u, weight = x**4, q * 4 * x**3 * 2 * (1 - x**4)
    logs = 0.5 * np.log((w * u[:, None])**2 + (d * u[None, :])**2)
    return np.exp(np.sum(weight[:, None] * weight[None, :] * logs))


def grid_energy(L, w, d, eps_y, eps_z, eps_thickness, h=0.5):
    """Real-space finite-volume energy of a dielectric ribbon, in lam^2."""
    n = int(round(L / h))
    x = (np.arange(n) + 0.5) * h - L / 2
    y, z = np.meshgrid(x, x, indexing="ij")
    charged = (abs(y) < w / 2) & (abs(z) < d / 2)
    solid = (abs(y) < w / 2) & (abs(z) < eps_thickness / 2)
    charge = (charged / (w * d) - 1 / L**2) * h**2
    assert abs(charge.sum()) < 1e-10
    index = np.arange(n * n).reshape(n, n)
    rows, cols, vals = [], [], []
    for axis, eps_in in ((0, eps_y), (1, eps_z)):
        eps = np.where(solid, eps_in, 1.0)
        eps_next = np.roll(eps, -1, axis)
        face = (2 * eps * eps_next / (eps + eps_next)).ravel()
        i, j = index.ravel(), np.roll(index, -1, axis).ravel()
        rows += [i, j, i, j]
        cols += [i, j, j, i]
        vals += [face, face, -face, -face]
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(n * n, n * n)).tocsc()
    # One potential is pinned; a neutral cell's energy is unaffected.
    potential = np.zeros(n * n)
    potential[1:] = spsolve(matrix[1:, 1:], 4 * pi * charge.ravel()[1:],
                            permc_spec="MMD_AT_PLUS_A")
    return 0.5 * np.dot(charge.ravel(), potential)


def localisation_energy(L, period, b):
    """Part due to charge modulation along the ribbon, in q^2/period.
    Each charge is an isotropic Gaussian of standard deviation b."""
    nt = int(np.ceil(2.2 * L / (2 * pi)))
    nx = int(np.ceil(2.2 * period / (2 * pi)))
    k = 2 * pi * np.arange(-nt, nt + 1) / L
    kt2 = k[:, None]**2 + k[None, :]**2
    total = 0.0
    for m in range(1, nx + 1):
        g2 = kt2 + (2 * pi * m / period)**2
        total += 2 * np.sum(np.exp(-g2 * b**2) / g2)
    return 2 * pi / L**2 * total


# Shape constant, logarithm and quadratic term for several cell shapes.
variance = 8.0
for Ly, Lz in ((40, 40), (80, 80), (40, 80), (80, 40), (50, 150)):
    direct = gaussian_potential(Ly, Lz, variance) / 2
    formula = (np.log(Ly) + shape_constant(Lz / Ly)
               - 0.5 * (np.log(2 * variance) - np.euler_gamma)
               + pi * variance / (Ly * Lz))
    assert abs(direct - formula) < 1e-9

# Widening a Gaussian profile adds only a constant and a 1/area term.
for L in (40, 80):
    direct = gaussian_potential(L, L, 12.0) - gaussian_potential(L, L, 8.0)
    assert abs(direct - (-np.log(12 / 8) + 2 * pi * 4 / L**2)) < 1e-9

# Field energy in a neutral circular cell.
R, shell = 1.0, 1e-3
field_energy = quad(lambda r: (1 / r - r / R**2)**2 * r, shell, R,
                    epsabs=1e-10, limit=200)[0]
assert abs(field_energy - (np.log(R / shell) - 0.75)) < 1e-5
circle_constant = field_energy - np.log(R / shell) - 0.5 * np.log(pi)

# Potential at the corner of a square cell, relative to its average.
m = np.arange(1, 31)
corner = -pi / 6 + np.sum(2 * (-1.0)**m / (m * np.sinh(pi * m)))
assert abs(gaussian_potential(40, 40, 8.0, True)
           - corner - 2 * pi * 8 / 40**2) < 1e-9

# Example inputs: rough values in the regime of a hole-doped MoS2 ribbon.
width, thickness, period = 20.0, 3.0, 32.0
lam = 1 / period
sigma = lam / width
s = mean_distance(width, thickness)
assert abs(mean_distance(width, 0.0) / (width * np.exp(-1.5)) - 1) < 1e-6
per_hole = coulomb * lam
C1 = shape_constant(1.0)

cells = (40, 80, 160, 320)
ribbon, leading, corrected, sheet = [], [], [], []
for L in cells:
    ribbon.append(ribbon_energy(L, L, width, thickness))
    leading.append(np.log(L / s) + C1)
    corrected.append(leading[-1]
                     + pi * (width**2 + thickness**2) / (12 * L**2))
    sheet.append(sheet_energy(L, thickness))
    sheet_formula = (pi * L / 6 - pi * thickness / 3
                     + pi * thickness**2 / (6 * L))
    assert abs(sheet[-1] - sheet_formula) < 1e-6
ribbon, leading = np.array(ribbon), np.array(leading)
corrected, sheet = np.array(corrected), np.array(sheet)
remainder = ribbon - corrected
# The next term falls as the fourth power of cell width.
assert abs(remainder[0] / remainder[1] - 16) < 0.5
assert abs(remainder[1] / remainder[2] - 16) < 0.5
assert abs(ribbon[3] - ribbon[2] - np.log(2)) < 0.004

# Growing only one transverse width gives sheet-like linear growth.
tall_cells = (40, 80, 160)
tall = np.array([ribbon_energy(40, Lz, width, thickness)
                 for Lz in tall_cells])
tall_slope = (tall[2] - tall[1]) / 80
assert abs(tall_slope / (pi / (6 * 40)) - 1) < 0.005

# Dielectric response: the logarithm must survive with the same coefficient.
eps_y, eps_z, eps_thickness = 15.0, 6.0, 6.0
grid_cells = (40, 80, 120)
bare = np.array([grid_energy(L, width, thickness, 1, 1, eps_thickness)
                 for L in grid_cells])
screened = np.array([grid_energy(L, width, thickness, eps_y, eps_z,
                                 eps_thickness) for L in grid_cells])
# The half-angstrom grid leaves a small local discretisation error.
assert abs(bare[1] - ribbon[1]) < 0.02
screening = screened - bare
assert abs(screening[2] - screening[1]) < 0.4 * abs(
    screening[1] - screening[0])
screened_ratio = (screened[2] - screened[1]) / np.log(120 / 80)
assert abs(screened_ratio - 1) < 0.05

# Localised charges: their extra energy must become independent of the cell.
spread = 3.0
local = np.array([localisation_energy(L, period, spread)
                  for L in (40, 80, 160)])
assert abs(local[1] - local[0]) < 0.01 * np.log(2)
assert abs(local[2] - local[1]) < 1e-5

# Electrostatic leakage estimate for the oppositely charged ribbon.
binding = 4.0
drop = per_hole * (2 * np.log(160 / s) + 2 * C1 - corner)
leak_cell = s * np.exp((binding / per_hole - 2 * C1 + corner) / 2)

print(f"Coulomb constant: {coulomb:.4f} eV angstrom")
print(f"ribbon width: {width:.1f} angstrom")
print(f"charge thickness: {thickness:.1f} angstrom")
print(f"length per hole: {period:.1f} angstrom")
print(f"line charge: {lam:.5f} e/angstrom")
print(f"sheet charge: {sigma:.7f} e/angstrom^2")
print(f"geometric mean distance s: {s:.4f} angstrom")
print(f"thin-strip s: {width * np.exp(-1.5):.4f} angstrom")
print(f"square-cell constant C(1): {C1:.6f}")
print(f"equal-area circle constant: {circle_constant:.6f}")
print(f"energy scale per hole: {per_hole:.5f} eV")
for i, L in enumerate(cells):
    print(f"L={L} angstrom, ribbon direct: {per_hole*ribbon[i]:.5f} eV/hole")
    print(f"  log formula: {per_hole*leading[i]:.5f} eV/hole")
    print(f"  with width term: {per_hole*corrected[i]:.5f} eV/hole")
    print(f"  sheet: {coulomb*sigma*sheet[i]:.5f} eV/hole")
print(f"ribbon rise 160 to 320: {per_hole*(ribbon[3]-ribbon[2]):.5f} eV/hole")
print(f"lam^2 ln 2, per hole: {per_hole*np.log(2):.5f} eV/hole")
print(f"sheet rise 160 to 320: "
      f"{coulomb*sigma*(sheet[3]-sheet[2]):.5f} eV/hole")
energy_length = per_hole * lam * ribbon[2]
print(f"ribbon energy/length at L=160: {energy_length:.6f} eV/angstrom")
print(f"same, converted: {10*energy_length:.5f} eV/nm")
for Lz, value in zip(tall_cells, tall):
    print(f"Ly=40, Lz={Lz} angstrom: {per_hole*value:.5f} eV/hole")
print(f"slope at fixed Ly: {per_hole*tall_slope:.6f} eV/hole/angstrom")
print(f"rough permittivities y, z: {eps_y:.0f}, {eps_z:.0f}")
print(f"dielectric thickness: {eps_thickness:.1f} angstrom")
for L, value in zip(grid_cells, screening):
    print(f"screening shift, L={L} angstrom: {per_hole*value:.5f} eV/hole")
print(f"screened log coefficient / lam^2, 80 to 120: {screened_ratio:.4f}")
print(f"localised-hole spread: {spread:.1f} angstrom")
for L, value in zip((40, 80, 160), local):
    print(f"localisation, L={L} angstrom: {per_hole*value:.6f} eV/hole")
print(f"ribbon-to-corner drop, L=160: {drop:.4f} eV")
print(f"rough electron binding: {binding:.1f} eV")
print(f"leakage cell width, negative ribbon: {leak_cell:.0f} angstrom")
print("tests ok")
```

It prints:

```
Coulomb constant: 14.3996 eV angstrom
ribbon width: 20.0 angstrom
charge thickness: 3.0 angstrom
length per hole: 32.0 angstrom
line charge: 0.03125 e/angstrom
sheet charge: 0.0015625 e/angstrom^2
geometric mean distance s: 5.1443 angstrom
thin-strip s: 4.4626 angstrom
square-cell constant C(1): -1.310533
equal-area circle constant: -1.322364
energy scale per hole: 0.44999 eV
L=40 angstrom, ribbon direct: 0.36473 eV/hole
  log formula: 0.33320 eV/hole
  with width term: 0.36332 eV/hole
  sheet: 0.40319 eV/hole
L=80 angstrom, ribbon direct: 0.65273 eV/hole
  log formula: 0.64511 eV/hole
  with width term: 0.65264 eV/hole
  sheet: 0.87310 eV/hole
L=160 angstrom, ribbon direct: 0.95891 eV/hole
  log formula: 0.95702 eV/hole
  with width term: 0.95890 eV/hole
  sheet: 1.81489 eV/hole
L=320 angstrom, ribbon direct: 1.26940 eV/hole
  log formula: 1.26893 eV/hole
  with width term: 1.26940 eV/hole
  sheet: 3.69947 eV/hole
ribbon rise 160 to 320: 0.31049 eV/hole
lam^2 ln 2, per hole: 0.31191 eV/hole
sheet rise 160 to 320: 1.88458 eV/hole
ribbon energy/length at L=160: 0.029966 eV/angstrom
same, converted: 0.29966 eV/nm
Ly=40, Lz=40 angstrom: 0.36473 eV/hole
Ly=40, Lz=80 angstrom: 0.59898 eV/hole
Ly=40, Lz=160 angstrom: 1.06988 eV/hole
slope at fixed Ly: 0.005886 eV/hole/angstrom
rough permittivities y, z: 15, 6
dielectric thickness: 6.0 angstrom
screening shift, L=40 angstrom: -0.11424 eV/hole
screening shift, L=80 angstrom: -0.13361 eV/hole
screening shift, L=120 angstrom: -0.13733 eV/hole
screened log coefficient / lam^2, 80 to 120: 0.9564
localised-hole spread: 3.0 angstrom
localisation, L=40 angstrom: 0.419349 eV/hole
localisation, L=80 angstrom: 0.418713 eV/hole
localisation, L=160 angstrom: 0.418713 eV/hole
ribbon-to-corner drop, L=160: 2.2259 eV
rough electron binding: 4.0 eV
leakage cell width, negative ribbon: 1149 angstrom
tests ok
```
